# Can falling contact resistance make a transistor's extracted mobility too high?: a numerical check

```python
"""
Result under test: in a linear-regime thin-film transistor with constant channel
mobility mu and ohmic contact resistance Rc(x), the mobility extracted from the
transconductance obeys
    mu_app / mu = (1 + r s) / (1 + r)^2,
and exceeds mu exactly when s > 2 + r (for r > 0).
x  = gate voltage minus threshold voltage (V)
r  = contact resistance / channel resistance
s  = -d ln Rc / d ln x
Independent road: a channel of many resistive cells with local carrier density,
solved self-consistently, and differentiated by finite differences.
Lengths are in cm inside the program, capacitance in F/cm^2, mobility in cm^2/Vs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

MU = 1.0                 # true channel mobility
LENGTH = 50e-4           # channel length
WIDTH = 1000e-4          # channel width
THICK = 240e-7           # gate dielectric thickness
EPS_R = 4.0              # relative permittivity of the dielectric
CAP = EPS_R * const.epsilon_0 / 100 / THICK
V_T = 5.0                # threshold voltage
V_D = 0.1                # drain voltage of the example
R_GATED = 5e6            # gate-controlled contact part at threshold, ohm cm
R_FLOOR = 500.0          # contact floor, ohm cm
V_DECAY = 3.0            # decay voltage of the gate-controlled part
TINY_VD = 1e-4           # drain voltage standing for the zero-bias limit
STEP = 0.01              # gate step of the finite differences, V
K = WIDTH * CAP * MU / LENGTH


def contact(x):
    return (R_FLOOR + R_GATED * np.exp(-x / V_DECAY)) / WIDTH


def simulate(x, vd=TINY_VD, length=LENGTH, rc=contact, gamma=0.0, x_ref=1.0):
    """Current and voltage between inner probes at 1/3 and 2/3 of the channel."""
    n = 120
    r_c = rc(x)
    v = np.zeros(n)
    for _ in range(12):
        local = x - v
        mobility = MU * (local / x_ref) ** gamma
        cell = (length / n) / (WIDTH * CAP * mobility * local)
        current = vd / (r_c + cell.sum())
        edge = current * (r_c + np.cumsum(cell))
        v = edge - current * cell / 2
    return current, edge[2 * n // 3 - 1] - edge[n // 3 - 1]


def slope(function, x):
    return (function(x + STEP) - function(x - STEP)) / (2 * STEP)


def apparent(x, vd=TINY_VD, length=LENGTH, **options):
    """Extracted mobility from the simulated transconductance."""
    gm = slope(lambda y: simulate(y, vd, length, **options)[0], x)
    return gm * length / (WIDTH * CAP * vd)


def peak(function):
    grid = np.arange(8.0, 35.0, 0.25)
    start = grid[np.argmax([function(x) for x in grid])]
    best = minimize_scalar(lambda x: -function(x), method="bounded",
                           bounds=(start - 0.5, start + 0.5))
    return best.x, -best.fun


def r_and_s(x):
    gated = R_GATED * np.exp(-x / V_DECAY)
    return K * x * contact(x), x / V_DECAY * gated / (gated + R_FLOOR)


def formula(x):
    r, s = r_and_s(x)
    return (1 + r * s) / (1 + r) ** 2


# Symbolic check for an arbitrary contact law, and the largest ratio at fixed s
xs, ks, vs, rs, ss = sp.symbols("x k V r s", positive=True)
Rc = sp.Function("Rc")(xs)
exact = sp.diff(vs / (1 / (ks * xs) + Rc), xs) / (ks * vs)
r_gen = ks * xs * Rc
s_gen = -xs * sp.diff(Rc, xs) / Rc
assert sp.simplify(exact - (1 + r_gen * s_gen) / (1 + r_gen) ** 2) == 0
ratio = (1 + rs * ss) / (1 + rs) ** 2
r_best = sp.solve(sp.numer(sp.together(sp.diff(ratio, rs))), rs)
assert any(sp.simplify(q - (ss - 2) / ss) == 0 for q in r_best)
assert sp.simplify(ratio.subs(rs, (ss - 2) / ss) - ss**2 / (4 * (ss - 1))) == 0

# Cell simulation against the formula, over suppressed and enhanced regions
for x in (5.0, 9.0, 13.0, 16.0, 19.0, 24.0, 30.0, 35.0):
    assert abs(apparent(x) / MU / formula(x) - 1) < 2e-4

# Power-law contacts: overestimate only for exponents above two
power_peaks = {}
for n_exp in (1, 2, 3, 4):
    def power_contact(x, n=n_exp):
        return (x / 15.0) ** (1 - n) / (K * x)
    scan = [apparent(x, rc=power_contact) / MU for x in np.arange(6, 35, 0.2)]
    power_peaks[n_exp] = max(scan)
assert power_peaks[1] < 1 and power_peaks[2] < 1
for n_exp in (3, 4):
    assert abs(power_peaks[n_exp] - n_exp**2 / (4 * (n_exp - 1))) < 1e-3

# Peak of the example and the window in which the mobility is overestimated
x_p, mu_p = peak(apparent)
r_p, s_p = r_and_s(x_p)
assert mu_p > 1.5 * MU and s_p > 2 + r_p


def margin(x):
    r, s = r_and_s(x)
    return s - 2 - r


x_low, x_high = brentq(margin, 10, x_p), brentq(margin, x_p, 35)
for x in (x_low, x_high):
    assert abs(apparent(x) / MU - 1) < 2e-4
assert apparent(x_low - 1) < MU < apparent(x_low + 1)
assert apparent(x_high - 1) > MU > apparent(x_high + 1)

# Cause: the same contact resistance, frozen, gives an underestimate
frozen = apparent(x_p, rc=lambda x: contact(x_p))
assert abs(frozen / MU * (1 + r_p) ** 2 - 1) < 2e-4 and frozen < MU

# Average of the extracted mobility from threshold to the peak
mean_mu = MU * quad(formula, 0, x_p, points=[0.05, 0.5, 5], limit=300)[0] / x_p
from_current = simulate(x_p)[0] * LENGTH / (WIDTH * CAP * TINY_VD * x_p)
assert abs(mean_mu / from_current - 1) < 2e-4 and mean_mu < MU
assert abs(mean_mu / MU * (1 + r_p) - 1) < 2e-4

# Tangent at the peak and its late threshold
tangent = x_p - simulate(x_p)[0] / slope(lambda y: simulate(y)[0], x_p)
assert abs(tangent - x_p * r_p * (s_p - 1) / (1 + r_p * s_p)) < 5e-3

# Channel length: the peak falls, but slowly
lengths = np.array([20e-4, 50e-4, 100e-4, 200e-4, 500e-4])
length_peaks = [peak(lambda x, a=a: apparent(x, length=a)) for a in lengths]
assert np.all(np.diff([p[1] for p in length_peaks]) < 0)
assert length_peaks[-1][1] > MU


# Remedies at the drain voltage of the example, with its ohmic contact
# (the length fit can fail for a non-ohmic one)
def length_fit(x):
    total = [V_D / simulate(x, V_D, a)[0] for a in lengths]
    return np.polyfit(lengths, total, 1)


def probe_conductance(x):
    current, voltage = simulate(x, V_D)
    return current / voltage * LENGTH / 3


mu_tlm = slope(lambda y: 1 / length_fit(y)[0], x_p) / (WIDTH * CAP)
rc_tlm = length_fit(x_p)[1] * WIDTH
mu_probe = slope(probe_conductance, x_p) / (WIDTH * CAP)
assert abs(mu_tlm / MU - 1) < 0.02 and abs(mu_probe / MU - 1) < 0.02
assert abs(rc_tlm / (contact(x_p) * WIDTH) - 1) < 0.05

# Neglected effects: finite drain voltage and non-ohmic contacts
mu_vd = apparent(x_p, V_D)
mu_vd_large = apparent(x_p, 1.0)
assert abs(mu_vd / mu_p - 1) < 0.03
TEMP = 300.0
V_TH = const.k * TEMP / const.e


def diode_law(v, x):
    return -V_TH * np.expm1(-v / V_TH) / contact(x)


def sinh_law(v, x):
    return 2 * V_TH * np.sinh(v / (2 * V_TH)) / contact(x)


def nonlinear_mobility(x, vd, law):
    def current(y):
        def mismatch(v):
            return law(v, y) - K * (y * (vd - v) - (vd**2 - v**2) / 2)
        drop = brentq(mismatch, 0, vd, xtol=1e-17, rtol=1e-14)
        return law(drop, y)
    return slope(current, x) * LENGTH / (WIDTH * CAP * vd)


for law in (diode_law, sinh_law):
    assert abs(nonlinear_mobility(x_p, TINY_VD, law) / mu_p - 1) < 0.01
x_diode, mu_diode = peak(lambda x: nonlinear_mobility(x, V_D, diode_law))
x_sinh, mu_sinh = peak(lambda x: nonlinear_mobility(x, V_D, sinh_law))
assert mu_diode > MU and mu_sinh > MU

# Neglected effects: gate-dependent channel mobility, warming, field, filling
GAMMA = 0.2
mu_gamma = apparent(x_p, gamma=GAMMA, x_ref=x_p)
assert abs(mu_gamma / MU * (1 + r_p)**2 / (1 + GAMMA + r_p * s_p) - 1) < 5e-4
mu_gamma_free = apparent(x_p, gamma=GAMMA, x_ref=x_p, rc=lambda x: 0.0)
assert abs(mu_gamma_free / MU - 1 - GAMMA) < 5e-4
BARRIER, HOT = 0.2, 330.0
cooling = np.exp(BARRIER * const.e / const.k * (1 / HOT - 1 / TEMP))


def hot_contact(x):
    return (R_FLOOR + cooling * R_GATED * np.exp(-x / V_DECAY)) / WIDTH


x_hot, mu_hot = peak(lambda x: apparent(x, rc=hot_contact))
assert mu_hot > MU
VG_MAX = 40.0
field = VG_MAX / THICK                       # V/cm
OX_BARRIER, OX_MASS = 3.0, 0.5               # eV, electron masses
exponent = (4 * np.sqrt(2 * OX_MASS * const.m_e) * (OX_BARRIER * const.e)**1.5
            / (3 * const.hbar * const.e * field * 100))
density = CAP * x_p / const.e
SITES = 4e14                                 # molecules per cm^2, rough
i_peak = simulate(x_p, V_D)[0]
power = i_peak * V_D / (WIDTH * LENGTH)

print(f"inputs: mu = {MU:.1f} cm2/Vs, L = {LENGTH*1e4:.0f} um, "
      f"W = {WIDTH*1e4:.0f} um, V_T = {V_T:.0f} V, V_D = {V_D:.1f} V")
print(f"dielectric: {THICK*1e7:.0f} nm, eps_r = {EPS_R:.1f}, "
      f"C = {CAP*1e9:.2f} nF/cm2; k = {K*1e6:.4f} uS/V")
print(f"contact: floor {R_FLOOR/1e3:.1f} kohm cm, gated part at threshold "
      f"{R_GATED/1e3:.0f} kohm cm, decay {V_DECAY:.1f} V")
print("V_G(V) x(V) I(uA) RcW(kohm cm) r s mu_app formula, simulated (cm2/Vs)")
for x in (5.0, 10.0, 13.0, 16.0, 19.0, 22.0, 27.0, 35.0):
    r, s = r_and_s(x)
    print(f"{x+V_T:5.1f} {x:5.1f} {simulate(x, V_D)[0]*1e6:8.5f} "
          f"{contact(x)*WIDTH/1e3:9.3f} {r:7.3f} {s:6.3f} "
          f"{MU*formula(x):7.4f} {apparent(x, V_D):7.4f}")
print(f"peak (V_D -> 0): V_G = {x_p+V_T:.2f} V, x = {x_p:.2f} V, "
      f"mu_app = {mu_p:.3f} cm2/Vs")
print(f"at peak: r = {r_p:.3f}, s = {s_p:.3f}, 2 + r = {2+r_p:.3f}, "
      f"bound s^2/(4(s-1)) = {s_p**2/(4*(s_p-1)):.3f}")
print(f"at peak: R_ch = {1/(K*x_p)/1e3:.1f} kohm, "
      f"R_c = {contact(x_p)/1e3:.1f} kohm, I = {i_peak*1e6:.4f} uA")
print(f"overestimate window: V_G = {x_low+V_T:.2f} to {x_high+V_T:.2f} V")
print(f"R_c frozen at its peak-point value: mu_app = {frozen:.3f} cm2/Vs")
print(f"average mu_app from threshold to peak: {mean_mu:.3f} cm2/Vs")
print(f"tangent threshold at peak: V_G = {tangent+V_T:.2f} V, "
      f"shift {tangent:.2f} V")
for n_exp, value in power_peaks.items():
    print(f"contact ~ x^-{n_exp}: largest mu_app/mu in scan = {value:.4f}")
for a, (x, m) in zip(lengths, length_peaks):
    print(f"L = {a*1e4:.0f} um: peak mu_app = {m:.3f} cm2/Vs "
          f"at V_G = {x+V_T:.2f} V")
print(f"length fit: mu = {mu_tlm:.4f} cm2/Vs, RcW = {rc_tlm/1e3:.3f} kohm cm "
      f"(true {contact(x_p)*WIDTH/1e3:.3f})")
print(f"inner probes: mu = {mu_probe:.4f} cm2/Vs")
print(f"finite V_D at peak gate: {V_D:.1f} V gives {mu_vd:.3f}, "
      f"1.0 V gives {mu_vd_large:.3f} cm2/Vs")
print(f"contact drop at peak {V_D*r_p/(1+r_p)*1e3:.1f} mV, "
      f"kT/e at {TEMP:.0f} K {V_TH*1e3:.1f} mV")
print(f"blocking-diode contact: peak {mu_diode:.3f} cm2/Vs "
      f"at V_G = {x_diode+V_T:.2f} V")
print(f"sinh contact (scale 2kT/e): peak {mu_sinh:.3f} cm2/Vs "
      f"at V_G = {x_sinh+V_T:.2f} V")
print(f"channel mobility ~ x^{GAMMA:.1f}: mu_app/mu(x) = {mu_gamma/MU:.3f}, "
      f"without contacts {mu_gamma_free/MU:.3f}")
print(f"at {HOT:.0f} K, contact barrier {BARRIER:.1f} eV: gated R_c times "
      f"{cooling:.3f}, peak {mu_hot:.3f} cm2/Vs at V_G = {x_hot+V_T:.2f} V")
print(f"dielectric field at V_G = {VG_MAX:.0f} V: {field/1e6:.2f} MV/cm")
print(f"tunnelling factor there (barrier {OX_BARRIER:.0f} eV, mass "
      f"{OX_MASS:.1f} m_e): 10^{-exponent/np.log(10):.0f}")
print(f"carriers at peak: {density:.2e} cm^-2, "
      f"{100*density/SITES:.2f} % of {SITES:.0e} sites per cm2")
print(f"dissipated power density at peak: {power*1e3:.3f} mW/cm2")
print("verified")
```

It prints:

```
inputs: mu = 1.0 cm2/Vs, L = 50 um, W = 1000 um, V_T = 5 V, V_D = 0.1 V
dielectric: 240 nm, eps_r = 4.0, C = 14.76 nF/cm2; k = 0.2951 uS/V
contact: floor 0.5 kohm cm, gated part at threshold 5000 kohm cm, decay 3.0 V
V_G(V) x(V) I(uA) RcW(kohm cm) r s mu_app formula, simulated (cm2/Vs)
 10.0   5.0  0.00986   944.878  13.944  1.666  0.1085  0.1084
 15.0  10.0  0.04693   178.870   5.279  3.324  0.4704  0.4696
 18.0  13.0  0.10828    66.119   2.537  4.301  0.9521  0.9498
 21.0  16.0  0.21778    24.640   1.164  5.225  1.5124  1.5085
 24.0  19.0  0.36661     9.381   0.526  5.996  1.7838  1.7798
 27.0  22.0  0.52056     3.767   0.245  6.360  1.6498  1.6474
 32.0  27.0  0.73039     1.117   0.089  4.972  1.2164  1.2157
 40.0  35.0  0.97674     0.543   0.056  0.921  0.9429  0.9430
peak (V_D -> 0): V_G = 24.30 V, x = 19.30 V, mu_app = 1.786 cm2/Vs
at peak: r = 0.486, s = 6.056, 2 + r = 2.486, bound s^2/(4(s-1)) = 1.813
at peak: R_ch = 175.6 kohm, R_c = 85.4 kohm, I = 0.3823 uA
overestimate window: V_G = 18.25 to 36.91 V
R_c frozen at its peak-point value: mu_app = 0.453 cm2/Vs
average mu_app from threshold to peak: 0.673 cm2/Vs
tangent threshold at peak: V_G = 17.03 V, shift 12.03 V
contact ~ x^-1: largest mu_app/mu in scan = 0.5000
contact ~ x^-2: largest mu_app/mu in scan = 0.9093
contact ~ x^-3: largest mu_app/mu in scan = 1.1250
contact ~ x^-4: largest mu_app/mu in scan = 1.3333
L = 20 um: peak mu_app = 1.885 cm2/Vs at V_G = 26.74 V
L = 50 um: peak mu_app = 1.786 cm2/Vs at V_G = 24.30 V
L = 100 um: peak mu_app = 1.657 cm2/Vs at V_G = 22.43 V
L = 200 um: peak mu_app = 1.514 cm2/Vs at V_G = 20.65 V
L = 500 um: peak mu_app = 1.334 cm2/Vs at V_G = 18.58 V
length fit: mu = 1.0004 cm2/Vs, RcW = 8.555 kohm cm (true 8.541)
inner probes: mu = 1.0029 cm2/Vs
finite V_D at peak gate: 0.1 V gives 1.782, 1.0 V gives 1.748 cm2/Vs
contact drop at peak 32.7 mV, kT/e at 300 K 25.9 mV
blocking-diode contact: peak 2.539 cm2/Vs at V_G = 25.60 V
sinh contact (scale 2kT/e): peak 1.694 cm2/Vs at V_G = 24.78 V
channel mobility ~ x^0.2: mu_app/mu(x) = 1.876, without contacts 1.200
at 330 K, contact barrier 0.2 eV: gated R_c times 0.495, peak 1.625 cm2/Vs at V_G = 22.30 V
dielectric field at V_G = 40 V: 1.67 MV/cm
tunnelling factor there (barrier 3 eV, mass 0.5 m_e): 10^-65
carriers at peak: 1.78e+12 cm^-2, 0.44 % of 4e+14 sites per cm2
dissipated power density at peak: 0.076 mW/cm2
verified
```
